# Magnon spin current in a spin chain with site-dependent bath temperatures: test program

```python
"""Steady magnon spin current in an open classical spin chain with local baths.

Result under test: with psi = m_x + i m_y and energy (1/2) psi^+ A psi, the
covariance C = <psi psi^+> of the linearized stochastic LLG equation obeys
    i[A,C] - alpha{A,C} + 4 alpha diag(kT) = 0,
and the bond currents j(n->n+1) = Im(A[n,n+1] C[n+1,n]) all vanish if and only
if the bath temperatures are equal.
Symbols: bonds = exchange energies, pins = field energies mu*B, kT = bath
thermal energies, alpha = Gilbert damping. Tests use gamma = mu = 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_continuous_lyapunov


def stiffness(bonds, pins):
    A = np.diag(np.array(pins, float))
    for n, J in enumerate(bonds):
        A[n, n] += J
        A[n + 1, n + 1] += J
        A[n, n + 1] -= J
        A[n + 1, n] -= J
    return A


def modal_covariance(A, kT, alpha):
    a, V = np.linalg.eigh(A)
    theta = V.conj().T @ (kT[:, None] * V)
    total, diff = a[:, None] + a[None, :], a[:, None] - a[None, :]
    return V @ (4 * alpha * theta / (alpha * total - 1j * diff)) @ V.conj().T


def bond_currents(A, C):
    n = np.arange(len(A) - 1)
    return np.imag(A[n, n + 1] * C[n + 1, n])


def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def chain_field(m, bonds, pins):
    f = np.zeros_like(m)
    f[..., :-1] += bonds * m[..., 1:]
    f[..., 1:] += bonds * m[..., :-1]
    f[2] += pins
    return f


def llg_rate(m, field, alpha):
    torque = cross(m, field)
    return -(torque + alpha * cross(m, torque)) / (1 + alpha**2)


def covariance_from_llg(bonds, pins, kT, alpha):
    """Differentiate the nonlinear equation numerically, then solve in x,y."""
    N = len(pins)

    def rate(u, b):
        m = np.array([u[:N], u[N:], np.sqrt(1 - u[:N]**2 - u[N:]**2)])
        f = chain_field(m, bonds, pins)
        f[0] += b[:N]
        f[1] += b[N:]
        return llg_rate(m, f, alpha)[:2].ravel()

    zero, step = np.zeros(2 * N), 1e-5
    shifts = step * np.eye(2 * N)
    drift = np.array([(rate(s, zero) - rate(-s, zero)) / (2 * step)
                      for s in shifts]).T
    inject = np.array([(rate(zero, s) - rate(zero, -s)) / (2 * step)
                       for s in shifts]).T
    noise = inject @ np.diag(2 * alpha * np.tile(kT, 2)) @ inject.T
    X = solve_continuous_lyapunov(drift, -noise)
    xx, xy, yx, yy = X[:N, :N], X[:N, N:], X[N:, :N], X[N:, N:]
    n = np.arange(N - 1)
    torque_current = -bonds * (xy[n, n + 1] - yx[n, n + 1])
    return xx + yy + 1j * (yx - xy), torque_current


# --- disordered chain: nonlinear equation against the modal solution ---
rng = np.random.default_rng(11)
N_small, damp = 7, 0.08
bonds = rng.uniform(0.5, 1.5, N_small - 1)
pins = rng.uniform(0.2, 0.8, N_small)
kT = rng.uniform(0.5, 1.5, N_small)
A = stiffness(bonds, pins)
C_llg, j_llg = covariance_from_llg(bonds, pins, kT, damp)
C_mode = modal_covariance(A, kT, damp)
modal_error = np.max(abs(C_llg - C_mode)) / np.max(abs(C_llg))
assert modal_error < 1e-6
assert np.allclose(j_llg, bond_currents(A, C_mode), atol=1e-7)
driven_size = np.max(abs(j_llg))
assert driven_size > 1e-3

# Equal baths: equipartition and no current on any bond.
C_eq, j_eq = covariance_from_llg(bonds, pins, np.ones(N_small), damp)
assert np.allclose(C_eq, 2 * np.linalg.inv(A), atol=1e-6)
uniform_ratio = np.max(abs(j_eq)) / driven_size
assert uniform_ratio < 1e-6

# Local balance, total energy, and the positive quadratic form.
site_energy = np.real(np.diag(A @ C_llg)) / 2
outflow = np.diff(np.concatenate(([0.0], j_llg, [0.0])))
assert np.allclose(outflow, 2 * damp * (kT - site_energy), atol=1e-7)
assert abs(site_energy.sum() - kT.sum()) < 1e-6
a, V = np.linalg.eigh(A)
theta = V.T @ np.diag(kT) @ V
d2 = (a[:, None] - a[None, :])**2
s2 = (damp * (a[:, None] + a[None, :]))**2
form_modes = 2 * damp * np.sum(theta**2 * d2 / (s2 + d2))
form_bonds = np.sum(j_llg * (kT[:-1] - kT[1:]))
assert form_modes > 0 and abs(form_bonds / form_modes - 1) < 1e-5

# --- ring with a bond phase: equilibrium current at uniform temperature ---
def ring(phase, N=5, pin=0.3):
    R = (2 + pin) * np.eye(N, dtype=complex)
    for n in range(N):
        R[n, (n + 1) % N] = -np.exp(1j * phase)
        R[(n + 1) % N, n] = -np.exp(-1j * phase)
    return R


phase = 0.3
R = ring(phase)
M = (1j - damp) * R
C_ring = solve_continuous_lyapunov(M, -4 * damp * np.eye(5, dtype=complex))
j_ring = np.array([np.imag(R[n, (n + 1) % 5] * C_ring[(n + 1) % 5, n])
                   for n in range(5)])
free = [np.linalg.slogdet(ring(phase + s))[1] for s in (1e-4, -1e-4)]
slope = (free[0] - free[1]) / 2e-4
assert abs(j_ring.sum() + slope) < 1e-5 and abs(j_ring[0]) > 0.01

# --- long damped chain: bulk law ---
N_long, damp_long = 80, 0.2
kT_long = np.linspace(2, 1, N_long)
A_long = stiffness(np.ones(N_long - 1), np.ones(N_long))
j_long = bond_currents(A_long, modal_covariance(A_long, kT_long, damp_long))


def bulk_current(J, h, alpha, kT_drop_per_site):
    eta = np.arccosh(1 + h / (2 * J))
    return (1 / np.tanh(eta) - 1) * kT_drop_per_site / (2 * alpha)


bulk_ratio = (j_long[N_long // 2 - 1]
              / bulk_current(1, 1, damp_long, 1 / (N_long - 1)))
assert abs(bulk_ratio - 1) < 1e-4

# --- nonlinear stochastic simulation, three spins, two bath settings ---
replicas, dt, steps, burn, sim_damp = 3000, 0.04, 2000, 600, 0.3
sim_bonds, sim_pins = np.ones(2), 0.5 * np.ones(3)
kT_drive, kT_flat = np.array([0.02, 0.01, 0.0]), 0.01 * np.ones(3)
bath = np.repeat(np.array([kT_drive, kT_flat]), replicas, axis=0)
strength = np.sqrt(2 * sim_damp * bath / dt)
m = np.zeros((3, 2 * replicas, 3))
m[2] = 1
current_sum = np.zeros(2 * replicas)
width_sum = np.zeros(2 * replicas)
for step_index in range(steps):
    b = strength * rng.standard_normal(m.shape)
    r1 = llg_rate(m, chain_field(m, sim_bonds, sim_pins) + b, sim_damp)
    trial = m + dt * r1
    r2 = llg_rate(trial, chain_field(trial, sim_bonds, sim_pins) + b, sim_damp)
    m = m + 0.5 * dt * (r1 + r2)
    m /= np.sqrt(np.sum(m**2, axis=0))
    if step_index >= burn:
        zc = m[0, :, :-1] * m[1, :, 1:] - m[1, :, :-1] * m[0, :, 1:]
        current_sum -= np.mean(sim_bonds * zc, axis=1)
        width_sum += np.sum(m[0]**2 + m[1]**2, axis=1)
per_replica = (current_sum / (steps - burn)).reshape(2, replicas)
sim_j = per_replica.mean(axis=1)
sim_err = per_replica.std(axis=1, ddof=1) / np.sqrt(replicas)
sim_width = width_sum[replicas:].mean() / (steps - burn)
A_sim = stiffness(sim_bonds, sim_pins)
lin_j = bond_currents(A_sim, modal_covariance(A_sim, kT_drive, sim_damp)).mean()
lin_width = 2 * 0.01 * np.trace(np.linalg.inv(A_sim))
# The 5 % allowances cover nonlinear terms of relative order kT/pin.
assert abs(sim_j[0] - lin_j) < 4 * sim_err[0] + 0.05 * abs(lin_j)
assert abs(sim_j[0]) > 8 * sim_err[0]
assert abs(sim_j[1]) < 4 * sim_err[1]
assert abs(sim_width / lin_width - 1) < 0.05

# --- worked example: garnet-like bar, energies in meV ---
meV = 1e-3 * sc.e
k_meV = sc.k / meV
hbar_meV_ns = sc.hbar / meV * 1e9
gamma = abs(sc.value('electron gyromag. ratio'))
Ms, A_ex, alpha, B = 140e3, 3.7e-12, 1e-3, 0.2
cell, width, N = 1.25e-9, 20e-9, 80
mu = Ms * width**2 * cell
J = 2 * A_ex * width**2 / cell / meV
h = mu * B / meV
T = np.linspace(301, 299, N)
dT = T[0] - T[-1]
mid = N // 2 - 1
A_bar = stiffness(J * np.ones(N - 1), h * np.ones(N))


def example_currents(damping, extra=0.0, temps=T):
    S = A_bar + extra * np.eye(N)
    C = modal_covariance(S, k_meV * temps, damping)
    return bond_currents(S, C), C


j, C = example_currents(alpha)
n_bond = np.arange(1, N)
weak_law = k_meV * dT * n_bond * (N - n_bond) / (N - 1)
j_tiny, _ = example_currents(1e-6)
assert np.allclose(j_tiny / 1e-6, weak_law, rtol=1e-3)
M_bar = (1j - alpha) * A_bar / J
direct = solve_continuous_lyapunov(
    M_bar, -4 * alpha * np.diag(k_meV * T / J).astype(complex))
assert np.allclose(bond_currents(A_bar, direct), j,
                   atol=1e-4 * np.max(abs(j)), rtol=0)
j_flat, _ = example_currents(alpha, temps=300 * np.ones(N))
assert np.max(abs(j_flat)) < 1e-6 * j[mid]
T_magnon = np.real(np.diag(A_bar @ C)) / (2 * k_meV)
assert abs(T_magnon.mean() - T.mean()) < 1e-6

# Lateral channels of the same cubic mesh, free side faces.
cells = int(round(width / cell))
lateral = 2 - 2 * np.cos(np.pi * np.arange(cells) / cells)
shifts = J * (lateral[:, None] + lateral[None, :]).ravel()
j_all, loss_all = 0.0, 0.0
for shift in shifts:
    j_ch, C_ch = example_currents(alpha, shift)
    j_all += j_ch[mid]
    loss_all += np.real(C_ch[mid, mid]) / 2
loss_chain = np.real(C[mid, mid]) / 2

# Quantum statistics: thermal response of a mode relative to the classical k.
modes = np.linalg.eigvalsh(A_bar)
quantum = sc.hbar * gamma / mu


def response(energy):
    x = quantum * energy / (k_meV * 300)
    return np.mean((x / 2 / np.sinh(x / 2))**2)


all_modes = modes[:, None] + shifts[None, :]
shape_field = sc.mu_0 * Ms / 2
j_shape, _ = example_currents(alpha, mu * shape_field / meV)

# Extra scattering: diffusion estimate with an assumed rough free path, for a
# mid-band magnon of the single chain. Higher lateral channels have shorter
# damping paths and lose more, so the factor does not apply to the whole bar.
free_path = 5e-9
damping_path = cell * 2 * J / (2 * alpha * (h + 2 * J))
spread = np.sqrt(free_path * damping_path)
length = N * cell
s = length / (2 * spread)
scatter_factor = 2 * (1 - 1 / np.cosh(s)) / s**2
grid = 800
dx = length / grid
x = (np.arange(grid) + 0.5) * dx - length / 2
lap = stiffness(np.ones(grid - 1), np.zeros(grid))
u = np.linalg.solve(np.eye(grid) + (spread / dx)**2 * lap, -x / length)
flux = spread**2 * (u[grid // 2 - 1] - u[grid // 2]) / dx
assert abs(flux / (length / 8) / scatter_factor - 1) < 1e-3


def charge_density(current_meV):
    return 2 * sc.e * current_meV * meV / sc.hbar / width**2 / 1e4


print("TESTS (dimensionless)")
print(f"modal vs nonlinear-LLG covariance, rel. error {modal_error:.1e}")
print(f"uniform/driven current, disordered chain {uniform_ratio:.1e}")
print(f"sum j*(kT drop): bonds {form_bonds:.6f}, modes {form_modes:.6f}")
print(f"ring, phase {phase} rad: current per bond {j_ring[0]:.5f} kT")
print(f"ring, -dF/dphase per bond {-slope / 5:.5f} kT")
print(f"bulk law, computed/formula {bulk_ratio:.6f}")
print(f"simulated driven current {sim_j[0]:.6f} +- {sim_err[0]:.6f} J")
print(f"linear-theory driven current {lin_j:.6f} J")
print(f"simulated uniform current {sim_j[1]:.6f} +- {sim_err[1]:.6f} J")
print(f"sum |psi|^2: simulated {sim_width:.5f}, linear {lin_width:.5f}")
print("EXAMPLE INPUTS (rough garnet-like values)")
print(f"Ms {Ms / 1e3:.0f} kA/m, exchange stiffness {A_ex * 1e12:.1f} pJ/m")
print(f"damping {alpha:.0e}, field {B:.1f} T")
print(f"slab {cell * 1e9:.2f} nm, width {width * 1e9:.0f} nm, N {N}")
print(f"length {length * 1e9:.0f} nm, baths {T[0]:.0f} to {T[-1]:.0f} K")
print("EXAMPLE RESULTS, laterally uniform channel")
print(f"slab moment {mu:.3e} J/T")
print(f"bond energy J {J / 1e3:.3f} eV, field energy h {h:.2f} meV")
for n in (1, 20, 40, 60, 79):
    print(f"bond {n:2d}: j {j[n - 1]:.3e} meV, "
          f"weak law {alpha * weak_law[n - 1]:.3e} meV")
print(f"mid current {j[mid] / hbar_meV_ns:.3f} magnons/ns")
print(f"mid current, 2e per magnon {charge_density(j[mid]):.3e} A/cm2")
print(f"largest current at uniform 300 K {np.max(abs(j_flat)):.1e} meV")
print(f"magnon temperature: hot end {T_magnon[0]:.4f} K")
print(f"magnon temperature: cold end {T_magnon[-1]:.4f} K")
for damping in (1e-4, 1e-3, 1e-2, 1e-1, 1.0):
    jm = example_currents(damping)[0][mid]
    bulk = bulk_current(J, h, damping, k_meV * dT / (N - 1))
    print(f"alpha {damping:.0e}: mid j {jm:.3e}, weak "
          f"{damping * weak_law[mid]:.3e}, bulk {bulk:.3e} meV")
print("NEGLECTED EFFECTS")
print(f"lateral channels {len(shifts)}, total/chain {j_all / j[mid]:.1f}")
print(f"all-channel current {charge_density(j_all):.3e} A/cm2")
print(f"alignment loss: chain {loss_chain:.4f}, all {loss_all:.4f}")
print(f"top magnon energy: chain {quantum * modes[-1]:.2f} meV")
print(f"top magnon energy: all {quantum * all_modes.max():.2f} meV")
print(f"kT at 300 K {k_meV * 300:.2f} meV")
print(f"quantum response factor: chain {response(modes):.3f}, "
      f"all {response(all_modes):.3f}")
print(f"shape field, very long bar {shape_field * 1e3:.1f} mT, "
      f"current ratio {j_shape[mid] / j[mid]:.4f}")
print(f"damping-limited path {damping_path * 1e9:.0f} nm")
print(f"assumed scattering path {free_path * 1e9:.0f} nm")
print(f"mid-band chain magnon: spread length {spread * 1e9:.1f} nm, factor {scatter_factor:.3f}")
print("done: every assertion held")
```

It prints:

```
TESTS (dimensionless)
modal vs nonlinear-LLG covariance, rel. error 1.6e-10
uniform/driven current, disordered chain 1.4e-10
sum j*(kT drop): bonds 0.042080, modes 0.042080
ring, phase 0.3 rad: current per bond -0.13401 kT
ring, -dF/dphase per bond -0.13401 kT
bulk law, computed/formula 1.000000
simulated driven current 0.004194 +- 0.000020 J
linear-theory driven current 0.004221 J
simulated uniform current 0.000018 +- 0.000017 J
sum |psi|^2: simulated 0.05825, linear 0.05905
EXAMPLE INPUTS (rough garnet-like values)
Ms 140 kA/m, exchange stiffness 3.7 pJ/m
damping 1e-03, field 0.2 T
slab 1.25 nm, width 20 nm, N 80
length 100 nm, baths 301 to 299 K
EXAMPLE RESULTS, laterally uniform channel
slab moment 7.000e-20 J/T
bond energy J 14.780 eV, field energy h 87.38 meV
bond  1: j 1.720e-04 meV, weak law 1.723e-04 meV
bond 20: j 2.532e-03 meV, weak law 2.618e-03 meV
bond 40: j 3.358e-03 meV, weak law 3.491e-03 meV
bond 60: j 2.532e-03 meV, weak law 2.618e-03 meV
bond 79: j 1.720e-04 meV, weak law 1.723e-04 meV
mid current 5.102 magnons/ns
mid current, 2e per magnon 4.087e+02 A/cm2
largest current at uniform 300 K 1.3e-16 meV
magnon temperature: hot end 300.0020 K
magnon temperature: cold end 299.9980 K
alpha 1e-04: mid j 3.488e-04, weak 3.491e-04, bulk 1.313e+02 meV
alpha 1e-03: mid j 3.358e-03, weak 3.491e-03, bulk 1.313e+01 meV
alpha 1e-02: mid j 2.332e-02, weak 3.491e-02, bulk 1.313e+00 meV
alpha 1e-01: mid j 5.286e-02, weak 3.491e-01, bulk 1.313e-01 meV
alpha 1e+00: mid j 1.319e-02, weak 3.491e+00, bulk 1.313e-02 meV
NEGLECTED EFFECTS
lateral channels 256, total/chain 227.9
all-channel current 9.312e+04 A/cm2
alignment loss: chain 0.0114, all 0.1297
top magnon energy: chain 15.70 meV
top magnon energy: all 46.77 meV
kT at 300 K 25.85 meV
quantum response factor: chain 0.989, all 0.930
shape field, very long bar 88.0 mT, current ratio 1.0000
damping-limited path 623 nm
assumed scattering path 5 nm
mid-band chain magnon: spread length 55.8 nm, factor 0.748
done: every assertion held
```
